# Fermi energy of degenerate In0.53Ga0.47As with a nonparabolic band

## Problem

A thick, uniform n-type layer of In\(_{0.53}\)Ga\(_{0.47}\)As holds \(n=5\times10^{18}\ \mathrm{cm^{-3}}\) conduction electrons. Such a layer can serve as the source or drain region of a transistor with a III-V channel. Take the edge mass \(m=0.041\,m_0\), where \(m_0\) is the free-electron mass, and the gap \(E_g=0.74\) eV. Both are rough room-temperature values. The conduction band is isotropic and spin-degenerate, and energies are measured from its edge. The Fermi energy \(E_F\) is the highest occupied energy at zero temperature, with the band parameters held at the values above.

(a) Find the Fermi wavenumber \(k_F\), and the Fermi energy for a parabolic band.

(b) The \(k\cdot p\) coupling between the conduction and valence edge states gives, for each spin,

\[
H=\frac{\hbar^2k^2}{2m_0}\begin{pmatrix}1&0\\0&1\end{pmatrix}+\begin{pmatrix}0&Pk\\Pk&-E_g\end{pmatrix},
\]

with \(P\) real. Show that to order \(k^4\) the conduction band obeys

\[
E(1+\alpha E)=x,\qquad x=\frac{\hbar^2k^2}{2m},
\]

and find \(\alpha\).

(c) Find the Fermi energy of the nonparabolic band. Explain its change from (a) through the density of states.

(d) Find the velocity and the momentum mass at the Fermi level.

(e) Find the chemical potential at 300 K.

(f) How far do the input parameters and the neglected effects move the result?

## Solution

### (a) Counting states and the parabolic band

In a periodic box of volume \(V\), the allowed wavevectors have density \(V/(2\pi)^3\) in \(k\)-space, and each holds two electrons. If the energy is isotropic and rises with \(k\), the lowest states fill a sphere of radius \(k_F\):

\[
nV=2\,\frac{V}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}
\quad\Longrightarrow\quad
k_F=(3\pi^2n)^{1/3}.
\]

The form of \(E(k)\) has not entered. At fixed density, nonparabolicity changes the energy of the outermost state but not its wavenumber.

With \(n=0.005\ \mathrm{nm^{-3}}\),

\[
k_F=(3\pi^2\times0.005)^{1/3}\ \mathrm{nm^{-1}}=0.529\ \mathrm{nm^{-1}}.
\]

Since \(\hbar^2/(2m_0)=0.03810\ \mathrm{eV\,nm^2}\), the parabolic Fermi energy is

\[
x_F=\frac{\hbar^2k_F^2}{2m}
=\frac{0.03810\times0.529^2}{0.041}\ \mathrm{eV}=0.260\ \mathrm{eV}.
\]

This is about a third of the gap, so the valence states are not remote on the scale of the electron energy.

### (b) The nonparabolicity coefficient

Write \(E'=E-\hbar^2k^2/(2m_0)\). The eigenvalue condition is

\[
(-E')(-E_g-E')-P^2k^2=0
\quad\Longrightarrow\quad
E'(E'+E_g)=P^2k^2 .
\]

The conduction band is the root that vanishes at \(k=0\):

\[
E'=\frac{E_g}{2}\left(\sqrt{1+\frac{4P^2k^2}{E_g^2}}-1\right).
\]

Using \(\sqrt{1+u}=1+u/2-u^2/8+\dots\) with \(u=4P^2k^2/E_g^2\) gives

\[
E=\frac{\hbar^2k^2}{2m_0}+\frac{P^2k^2}{E_g}-\frac{P^4k^4}{E_g^3}+O(k^6).
\]

The terms in \(k^2\) define the edge mass:

\[
\frac{\hbar^2}{2m}=\frac{\hbar^2}{2m_0}+\frac{P^2}{E_g}.
\]

The coupling pushes the conduction level up as \(k\) grows, which makes \(m\) smaller than \(m_0\). Multiplying by \(k^2\), and noting that \(\hbar^2k^2/(2m_0)=(m/m_0)x\), we obtain

\[
\frac{P^2k^2}{E_g}=x\left(1-\frac{m}{m_0}\right).
\]

The quartic term is the square of this quantity divided by \(E_g\), so

\[
E=x-\frac{(1-m/m_0)^2}{E_g}\,x^2+O(x^3).
\]

The proposed relation can be written \(E=x-\alpha E^2\). Since \(E=x+O(x^2)\), it gives \(E=x-\alpha x^2+O(x^3)\). The two agree to order \(k^4\) if

\[
\alpha=\frac{(1-m/m_0)^2}{E_g}
=\frac{0.959^2}{0.74\ \mathrm{eV}}=1.243\ \mathrm{eV^{-1}} .
\]

If the free-electron term is dropped, the eigenvalue condition itself has the form \(E(1+E/E_g)=x\). With that term kept, the relation is an approximation matched at small \(k\), and its error at \(k_F\) is found in (f).

### (c) The nonparabolic Fermi energy

The outermost electron still has \(k=k_F\), hence \(x=x_F\). Its energy satisfies \(\alpha E_F^2+E_F-x_F=0\), and the positive root is

\[
E_F=\frac{\sqrt{1+4\alpha x_F}-1}{2\alpha}
=\frac{2x_F}{1+\sqrt{1+4\alpha x_F}} .
\]

The second form follows on multiplying numerator and denominator by \(\sqrt{1+4\alpha x_F}+1\). For \(\alpha>0\) its denominator exceeds 2, so \(E_F<x_F\).

Here \(\alpha x_F=0.323\) and \(\sqrt{1+4\alpha x_F}=1.514\). Therefore

\[
E_F=\frac{2\times0.2601}{2.514}\ \mathrm{eV}=0.207\ \mathrm{eV}.
\]

**Nonparabolicity lowers the Fermi energy from about 0.26 eV to 0.21 eV.** The reduction is 53 meV, or 20% of the parabolic value.

Two limits show how the formula behaves. For \(\alpha x_F\ll1\), \(E_F\simeq x_F(1-\alpha x_F)\), and the parabolic law \(E_F\propto n^{2/3}\) returns at low density. For \(\alpha x_F\gg1\), \(E_F\simeq\sqrt{x_F/\alpha}\), which is proportional to \(k_F\) and hence to \(n^{1/3}\). The second limit describes the formula rather than this alloy, because other bands and valleys matter at such energies.

The present density lies between these limits. The truncated series \(x_F-\alpha x_F^2\) gives 0.176 eV, which is 31 meV below the root. Adding more terms does not cure this. The expansion of \(\sqrt{1+4\alpha x_F}\) in powers of \(4\alpha x_F\) converges for \(4\alpha x_F\le1\), whereas here \(4\alpha x_F=1.29\). The quadratic has to be solved.

For the description in energy, let \(\gamma(E)=E(1+\alpha E)\), so that \(k=\sqrt{2m\gamma}/\hbar\). The number of electrons per volume that fit below \(E\) is

\[
G(E)=\frac{k^3}{3\pi^2}
=\frac{1}{3\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\gamma^{3/2}.
\]

Its derivative is the density of states,

\[
g(E)=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}
\sqrt{E(1+\alpha E)}\,(1+2\alpha E).
\]

Relative to a parabolic band of the same edge mass, at the same energy, it is larger by the factor

\[
\sqrt{1+\alpha E}\,(1+2\alpha E).
\]

This factor exceeds 1 for every \(E>0\) and equals 1.70 at \(E_F=0.207\) eV. The band holds more states in each energy interval, so the same electrons fit below a lower level.

### (d) Velocity and momentum mass

Differentiating \(E+\alpha E^2=\hbar^2k^2/(2m)\) with respect to \(k\) gives

\[
(1+2\alpha E)\frac{dE}{dk}=\frac{\hbar^2k}{m}
\quad\Longrightarrow\quad
v=\frac1\hbar\frac{dE}{dk}=\frac{\hbar k}{m(1+2\alpha E)} .
\]

The momentum mass, defined by \(\hbar k=m_Fv\) at the Fermi level, is \(m_F=m(1+2\alpha E_F)\). Moreover,

\[
(1+2\alpha E_F)^2=1+4\alpha E_F(1+\alpha E_F)=1+4\alpha x_F ,
\]

so the factor is the square root already found:

\[
m_F=0.041\times1.514\,m_0=0.062\,m_0 .
\]

At fixed density, the Fermi velocity falls from \(1.49\times10^8\) cm/s in the parabolic band to \(0.99\times10^8\) cm/s, a reduction of 34%. This is a larger relative change than that of the energy, because the slope of the band is reduced by the factor \(1/\sqrt{1+4\alpha x}\), which falls as \(k\) grows. The Fermi velocity measures the slope at \(k_F\), where the reduction is largest, while \(E_F\) is the integral of the slope from \(k=0\) to \(k_F\).

The simple relation \(E(1+\alpha E)=x\) also bounds the velocity, although the matrix of (b), with its free-electron term, does not. From \(\hbar^2k^2/m^2=2x/m\),

\[
v^2=\frac{2x/m}{1+4\alpha x}<\frac{1}{2\alpha m}.
\]

At \(k_F\) the ratio of \(v\) to the bound is \(\sqrt{1.293/2.293}=0.75\). The parabolic band has no such bound. These are velocities of individual electrons at the Fermi level. The drift velocity of a device depends also on scattering and on the applied field.

### (e) Chemical potential at 300 K

At temperature \(T\), the density is \(n=\int_0^\infty g(E)f(E)\,dE\), with \(f=1/[e^{(E-\mu)/k_BT}+1]\). Integration by parts gives

\[
n=\int_0^\infty G(E)\left(-\frac{df}{dE}\right)dE ,
\]

since \(G(0)=0\) and \(f\) vanishes at large energy. The weight \(-df/dE\) is a peak at \(\mu\), symmetric about it and a few \(k_BT\) wide. Because \(\mu\) is about eight times \(k_BT\) here, extending the lower limit to \(-\infty\) costs an exponentially small error. The peak then has unit area and no first moment. With \(y=(E-\mu)/k_BT\), its second moment in units of \((k_BT)^2\) is

\[
\int_{-\infty}^{\infty}\frac{y^2e^{y}}{(e^y+1)^2}\,dy
=2\sum_{l=1}^{\infty}(-1)^{l+1}l\int_0^\infty y^2e^{-ly}dy
=4\sum_{l=1}^{\infty}\frac{(-1)^{l+1}}{l^2}=\frac{\pi^2}{3}.
\]

Expanding \(G\) to second order about \(\mu\), where \(G'=g\), gives

\[
n\simeq G(\mu)+\frac{\pi^2}{6}(k_BT)^2g'(\mu).
\]

At leading order \(G(\mu)\simeq n+g(E_F)(\mu-E_F)\), and \(g'\) may be evaluated at \(E_F\). Hence

\[
\mu\simeq E_F-\frac{\pi^2}{6}(k_BT)^2\,\frac{g'(E_F)}{g(E_F)} .
\]

The logarithmic derivative of \(g\) is

\[
\frac{g'}{g}=\frac{1+2\alpha E}{2E(1+\alpha E)}+\frac{2\alpha}{1+2\alpha E}.
\]

At \(E_F\), where \(E_F(1+\alpha E_F)=x_F\), this becomes

\[
\frac{g'}{g}=\frac{1.514}{2\times0.2601\ \mathrm{eV}}+\frac{2\times1.243\ \mathrm{eV^{-1}}}{1.514}
=4.55\ \mathrm{eV^{-1}} .
\]

With \(k_BT=0.02585\) eV the shift is 5.0 meV, and \(\mu=0.202\) eV. Solving the full Fermi–Dirac integral for \(\mu\) numerically also gives 0.202 eV.

For the parabolic band, \(g'/g=1/(2x_F)=1.92\ \mathrm{eV^{-1}}\), so the shift is only 2 meV. The full integral gives \(\mu=0.258\) eV. The nonparabolic level falls further because its density of states rises more steeply: thermal excitation then reaches more states above the level than it vacates below, and \(\mu\) must drop to conserve the number of electrons.

At 300 K the lowering is therefore from 0.258 to 0.202 eV, or 56 meV. The value 0.21 eV belongs to zero-temperature filling; at room temperature the two-decimal figure is 0.20 eV.

### (f) Parameters, neglected effects and real layers

**Edge mass.** With \(m=0.043\,m_0\), and the gap and density unchanged, the two Fermi energies become 0.248 and 0.199 eV. The lowering is still 49 meV, but the second decimal of each energy depends on the mass chosen.

**A wider gap.** The ratio \(E_F/x_F=2/(1+\sqrt{1+4\alpha x_F})\) depends only on \(\alpha x_F\). For InP at the same density, rough values \(m=0.08\,m_0\) and \(E_g=1.34\) eV give \(\alpha=0.632\ \mathrm{eV^{-1}}\) and \(x_F=0.133\) eV. The product \(\alpha x_F\) is then 0.084, about a quarter of its value in In\(_{0.53}\)Ga\(_{0.47}\)As. The Fermi energy falls to 0.124 eV, a reduction of 7%. The smaller \(\alpha\) and the smaller \(x_F\) each contribute a factor of about two to the change in the product.

**Form of the dispersion.** The full two-band root from (b), evaluated at \(k_F\), is 0.208 eV, within 1 meV of the simple relation. A better model splits the valence edge by the spin-orbit energy \(\Delta\), roughly 0.33 eV. The conduction state then couples with strength \(\sqrt{2/3}\,Pk\) to the light-hole level at \(-E_g\), and with \(\sqrt{1/3}\,Pk\) to the split-off level at \(-E_g-\Delta\). With \(P\) readjusted to keep \(m=0.041\,m_0\), numerical diagonalization gives 0.211 eV at \(k_F\).

The rise has a simple origin. With squared couplings \(c_ik^2\) to levels at depths \(\varepsilon_i\), the eigenvalue condition is

\[
E'=\sum_i\frac{c_ik^2}{E'+\varepsilon_i}
\simeq k^2\sum_i\frac{c_i}{\varepsilon_i}-E'k^2\sum_i\frac{c_i}{\varepsilon_i^2}.
\]

The edge mass fixes the first sum. At this order the second sum governs the nonparabolicity, and it is smaller when part of the coupling acts across a gap larger than \(E_g\). More remote bands are still left out, and they act in the opposite direction. Fitting \(P\) to the edge mass as above corresponds to a Kane energy \(2m_0P^2/\hbar^2=19.3\) eV, whereas values near 25 eV are usually tabulated for this alloy. The edge mass is then restored by a negative term in \(k^2\) from the remote bands. The larger coupling increases the second sum at the same edge mass. The level at \(k_F\) is then 0.205 eV for a Kane energy of 22 eV and 0.198 eV for 25.3 eV, and in the latter case the momentum mass rises to \(0.067\,m_0\). The form of the dispersion thus leaves \(E_F\) uncertain by about 0.01 eV.

**Other valleys.** Suppose that four L valleys lie 0.46 eV above the edge, each with a parabolic density-of-states mass of \(0.29\,m_0\); both values are rough. At zero temperature they are empty. At 300 K, with \(\mu=0.202\) eV, the Fermi–Dirac integral puts a fraction \(1.4\times10^{-4}\) of the electrons there. This is an equilibrium result and does not cover electrons heated by a strong field.

**Thin channels.** In a film of thickness \(d\) with hard walls, the normal wavenumber is \(j\pi/d\), with \(j=1,2,\dots\). Let \(K\) be the largest occupied total wavenumber. Subband \(j\) fills an in-plane disc of area \(\pi[K^2-(j\pi/d)^2]\). With two spins and in-plane density \(1/(2\pi)^2\) per unit area,

\[
nd=\sum_{j\pi/d<K}\frac{K^2-(j\pi/d)^2}{2\pi}.
\]

For \(d=10\) nm at the same mean density, two subbands are occupied, and

\[
K^2=\tfrac12\left[2\pi nd+5(\pi/d)^2\right]=0.404\ \mathrm{nm^{-2}} .
\]

The parabolic level is then 0.375 eV, and the relation of (b), applied to the total wavenumber, gives 0.279 eV. Confinement raises the nonparabolic level by 72 meV, more than nonparabolicity lowers it in the thick layer.

For a thick film the sum is close to an integral from \(j=0\) minus half the \(j=0\) term:

\[
n\simeq\frac{K^3}{3\pi^2}-\frac{K^2}{4\pi d}
\quad\Longrightarrow\quad
K-k_F\simeq\frac{\pi}{4d}.
\]

At \(d=100\) nm this raises \(x_F\) by about 3%. Direct solution of the sum gives 0.268 eV for the parabolic band and 0.212 eV for the nonparabolic one, so the bulk results then hold to about 8 meV and 5 meV, respectively.

**Exchange.** For plane waves in a medium of relative permittivity \(\varepsilon_r\), unscreened exchange shifts a state by

\[
\Sigma(k)=-\frac{e^2}{\varepsilon_0\varepsilon_r}\int_{q<k_F}\frac{d^3q}{(2\pi)^3}\frac{1}{|\mathbf k-\mathbf q|^2}.
\]

At \(k=0\) the integral is \(k_F/(2\pi^2)\). At \(k=k_F\), the angular integration leaves

\[
\frac{1}{4\pi^2k_F}\int_0^{k_F}q\ln\frac{k_F+q}{k_F-q}\,dq=\frac{k_F}{4\pi^2},
\]

because the remaining integral equals \(k_F^2\). The edge is lowered more than the Fermi level, and the occupied band widens by

\[
\Sigma(k_F)-\Sigma(0)=\frac{e^2k_F}{4\pi^2\varepsilon_0\varepsilon_r}=17\ \mathrm{meV}
\]

for a rough \(\varepsilon_r=13.9\). Screening reduces this estimate: with static Thomas–Fermi screening the widening is about 7 meV, and with a plasmon-pole model of dynamic screening it is 5 to 6 meV. A rigid shift of the whole band, by contrast, leaves \(E_F\) measured from the edge unchanged.

**Disorder.** A rough mobility \(\mu_e=3000\ \mathrm{cm^2/Vs}\), read as \(\mu_e=e\tau/m_F\), gives \(\hbar/\tau=\hbar e/(m_F\mu_e)=6\) meV. Here \(\tau\) is the time in which an electron loses its momentum. The broadening of a level is set by the lifetime of the state, which every collision ends, even one that barely turns the electron. Charged donors scatter mainly through small angles, so the lifetime is shorter than \(\tau\). For plane waves in the Born approximation with Thomas–Fermi screening, it is shorter by a factor of about 4.5 at this density. The broadening would be nearly 30 meV if donors caused all the momentum loss. The same approximation with one singly charged donor per electron gives 17 meV directly. Either width is well below \(E_F\).

The donors also shift the levels. To second order in their screened potential, the edge falls by about 28 meV and the state at \(k_F\) by about 3 meV, so \(E_F\) measured from the edge rises by about 25 meV. This is a rough estimate, because perturbation theory is least reliable for the slow electrons near the edge. The edge shift is 13 meV if the shifted energy is used in the denominators, and 37 meV if scattering from a single donor is summed to all orders for a parabolic band. The random potential has a root-mean-square fluctuation of about 38 meV, so the edge itself is blurred on this scale. The chemical potential itself stays sharp.

**Real layers.** The inputs are in the range of heavily doped contact regions of In\(_{0.53}\)Ga\(_{0.47}\)As devices, and for a layer about 100 nm thick the 0.21 eV figure is uncertain by a few hundredths of an eV, since exchange and the donor potentials widen the occupied band while remote bands narrow it. The assumption that a thin-channel transistor breaks is that of bulk states: in the 10 nm estimate with hard walls the level moves from 0.21 to 0.28 eV. Finite barriers let the wavefunctions spread beyond the film and can remove most of that rise. With the same number of electrons per area, barriers 0.5 eV high and a mass of \(0.075\,m_0\) inside them, the level is about 0.22 eV when the wavefunction and its slope divided by the mass are matched, with \(m(1+\alpha E)\) in the film. Other common choices of the matching mass and of the barrier dispersion give 0.21 to 0.23 eV. Gate fields and strain would change the subbands further. For such a channel the subband energies have to be computed before the carrier density is converted into a Fermi level.
